\section{Premises and conventions}

A group overlap integral is the overlap of one orbital of a central atom with a normalised, symmetry-adapted combination of ligand orbitals. For an octahedral complex ML$_6$ we reduce these integrals to five metal--ligand pair overlaps, first with the ligand orbitals treated as orthonormal and then with their mutual overlap included. All orbitals are real, and the overlap of two of them is
\begin{equation}
\langle f|f'\rangle=\int f(\mathbf r)\,f'(\mathbf r)\,d^3r .
\end{equation}

\paragraph{Premise 1: geometry.} The metal M sits at the origin. Six identical ligands sit at the points $R\mathbf n_k$, with
\begin{equation}
\mathbf n_1=-\mathbf n_2=\mathbf e_x,\qquad
\mathbf n_3=-\mathbf n_4=\mathbf e_y,\qquad
\mathbf n_5=-\mathbf n_6=\mathbf e_z .
\end{equation}
Two ligands on the same axis are called trans and are $2R$ apart. Any other two are called cis and are $\sqrt2R$ apart. Each ligand thus has four cis partners and one trans partner.

\paragraph{Premise 2: metal orbitals.} The metal carries one $s$, three $p$ and five $d$ orbitals, with one normalised radial function for each shell. With $\hat{\mathbf r}=\mathbf r/r$ they are
\begin{equation}\label{eq:metal}
\begin{gathered}
s=\frac{f_s(r)}{\sqrt{4\pi}},\qquad
p_{\mathbf b}=\sqrt{\frac{3}{4\pi}}\,f_p(r)\,\mathbf b\cdot\hat{\mathbf r},\\
d_Q=\sqrt{\frac{15}{8\pi}}\,f_d(r)\,\hat{\mathbf r}\cdot Q\hat{\mathbf r}.
\end{gathered}
\end{equation}
Here $\mathbf b$ is a unit vector, and $Q$ is a symmetric $3\times3$ matrix with $\mathrm{tr}\,Q=0$ and $\mathrm{tr}\,Q^2=1$. The orbitals $p_x,p_y,p_z$ have $\mathbf b$ along the axes. The $d$ orbitals are defined by
\begin{equation}
\begin{gathered}
Q_{z^2}=\frac{\mathrm{diag}(-1,-1,2)}{\sqrt6},\qquad
Q_{x^2-y^2}=\frac{\mathrm{diag}(1,-1,0)}{\sqrt2},\\
Q_{xy}=\frac{\mathbf e_x\mathbf e_y^T+\mathbf e_y\mathbf e_x^T}{\sqrt2},
\end{gathered}
\end{equation}
with $Q_{yz}$ and $Q_{zx}$ formed like $Q_{xy}$. Over the unit sphere, $\hat r_i\hat r_j$ averages to $\delta_{ij}/3$, and $\hat r_i\hat r_j\hat r_k\hat r_l$ averages to $(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})/15$. These averages give
\begin{equation}\label{eq:inner}
\langle p_{\mathbf b}|p_{\mathbf b'}\rangle=\mathbf b\cdot\mathbf b',\qquad
\langle d_Q|d_{Q'}\rangle=\mathrm{tr}(QQ').
\end{equation}
Different shells are orthogonal because their angular momenta differ, so the nine metal orbitals are orthonormal.

\paragraph{Premise 3: ligand orbitals.} Each ligand carries three normalised $p$ orbitals, built with a radial factor $h$ that is the same on all sites. The orbital on site $\mathbf n$ that points along the unit vector $\mathbf a$ is
\begin{equation}
\chi(\mathbf n,\mathbf a)=\mathbf a\cdot(\mathbf r-R\mathbf n)\;h(|\mathbf r-R\mathbf n|).
\end{equation}
Our sign convention is that each $\sigma$ orbital points at the metal: $\sigma_k=\chi(\mathbf n_k,-\mathbf n_k)$. The $\pi$ orbitals are perpendicular to the bond and point along the positive coordinate axes. We write them as $X_k$, $Y_k$, $Z_k$, so that $Y_1=\chi(\mathbf n_1,\mathbf e_y)$, for example. There are six $\sigma$ orbitals and twelve $\pi$ orbitals.

\section{One bond: pair overlaps and angular factors}

The first step separates each metal--ligand overlap into a factor that depends on direction and a factor that depends on distance. Pick a ligand with direction $\mathbf n$, and complete $\mathbf n$ to an orthonormal frame with vectors $\mathbf t$ and $\mathbf t'$. Measure the polar angle $\theta$ from $\mathbf n$ and the azimuth $\varphi$ from $\mathbf t$:
\begin{equation}
\hat{\mathbf r}=\mathbf n\cos\theta+(\mathbf t\cos\varphi+\mathbf t'\sin\varphi)\sin\theta .
\end{equation}
The distance from the ligand does not depend on $\varphi$, and neither does $h$. Hence the orbital $\sigma=(R-r\cos\theta)\,h$ is independent of $\varphi$, while the orbital $\pi_{\mathbf t}=\chi(\mathbf n,\mathbf t)=r\sin\theta\cos\varphi\,h$ is proportional to $\cos\varphi$.

In the same frame the angular parts of the metal orbitals are
\begin{equation}\label{eq:expand}
\begin{aligned}
\mathbf b\cdot\hat{\mathbf r}={}&(\mathbf b\cdot\mathbf n)\cos\theta
+\sin\theta\,[(\mathbf b\cdot\mathbf t)\cos\varphi+(\mathbf b\cdot\mathbf t')\sin\varphi],\\
\hat{\mathbf r}\cdot Q\hat{\mathbf r}={}&Q_{nn}\,\tfrac12(3\cos^2\theta-1)\\
&+2\sin\theta\cos\theta\,[Q_{tn}\cos\varphi+Q_{t'n}\sin\varphi]\\
&+\sin^2\theta\,[\tfrac12(Q_{tt}-Q_{t't'})\cos2\varphi+Q_{tt'}\sin2\varphi].
\end{aligned}
\end{equation}
Here $Q_{tn}=\mathbf t\cdot Q\mathbf n$, and so on, and the zero trace was used in the form $Q_{tt}+Q_{t't'}=-Q_{nn}$.

The functions $1$, $\cos\varphi$, $\sin\varphi$, $\cos2\varphi$ and $\sin2\varphi$ are mutually orthogonal over a full turn. Integration over $\varphi$ therefore selects the $\varphi$-independent term of Eq.~\eqref{eq:expand} for $\sigma$, and the $\cos\varphi$ term for $\pi_{\mathbf t}$. The $\sigma$ overlaps are thus proportional to $\mathbf b\cdot\mathbf n$ and $Q_{nn}$, the $\pi$ overlaps are proportional to $\mathbf b\cdot\mathbf t$ and $Q_{tn}$, and $\langle s|\pi_{\mathbf t}\rangle=0$.

To fix the constants of proportionality, we define reference orbitals aligned with the bond. They are $s$, $p_{\mathbf n}$, $p_{\mathbf t}$ and the two $d$ orbitals with
\begin{equation}\label{eq:ref}
Q_\sigma=\frac{3\,\mathbf n\mathbf n^T-\mathbf 1}{\sqrt6},\qquad
Q_\pi=\frac{\mathbf n\mathbf t^T+\mathbf t\mathbf n^T}{\sqrt2}.
\end{equation}
Their overlaps with the ligand orbitals are the five pair overlaps:
\begin{equation}\label{eq:pair}
\begin{gathered}
S_{s\sigma}=\langle s|\sigma\rangle,\qquad
S_{p\sigma}=\langle p_{\mathbf n}|\sigma\rangle,\qquad
S_{d\sigma}=\langle d_{Q_\sigma}|\sigma\rangle,\\
S_{p\pi}=\langle p_{\mathbf t}|\pi_{\mathbf t}\rangle,\qquad
S_{d\pi}=\langle d_{Q_\pi}|\pi_{\mathbf t}\rangle .
\end{gathered}
\end{equation}
A rotation leaves an overlap unchanged, so these five numbers are the same for all six bonds. Since $\mathbf n\cdot Q_\sigma\mathbf n=\sqrt{2/3}$ and $\mathbf t\cdot Q_\pi\mathbf n=1/\sqrt2$, a metal orbital of any orientation has
\begin{equation}\label{eq:factors}
\begin{aligned}
\langle p_{\mathbf b}|\sigma\rangle&=(\mathbf b\cdot\mathbf n)\,S_{p\sigma},&
\langle d_Q|\sigma\rangle&=\sqrt{3/2}\;Q_{nn}\,S_{d\sigma},\\
\langle p_{\mathbf b}|\pi_{\mathbf t}\rangle&=(\mathbf b\cdot\mathbf t)\,S_{p\pi},&
\langle d_Q|\pi_{\mathbf t}\rangle&=\sqrt2\,Q_{tn}\,S_{d\pi}.
\end{aligned}
\end{equation}
We call the multiplier of the pair overlap the angular factor $F_{\nu j}$, where $\nu$ labels the metal orbital and $j$ the ligand orbital. Inserting the six directions gives the following $\sigma$ factors.

\begin{center}
\begin{tabular}{lcccccc}
\hline
$\nu$ & $\sigma_1$ & $\sigma_2$ & $\sigma_3$ & $\sigma_4$ & $\sigma_5$ & $\sigma_6$\\
\hline
$s$ & $1$ & $1$ & $1$ & $1$ & $1$ & $1$\\
$p_z$ & $0$ & $0$ & $0$ & $0$ & $1$ & $-1$\\
$d_{z^2}$ & $-1/2$ & $-1/2$ & $-1/2$ & $-1/2$ & $1$ & $1$\\
$d_{x^2-y^2}$ & $\sqrt3/2$ & $\sqrt3/2$ & $-\sqrt3/2$ & $-\sqrt3/2$ & $0$ & $0$\\
\hline
\end{tabular}
\end{center}

The $\sigma$ factors of $d_{xy}$ vanish because $Q_{xy}$ has a zero diagonal. The $\pi$ factors of $d_{z^2}$ and $d_{x^2-y^2}$ vanish because their matrices are diagonal. The nonzero $\pi$ factors of $p_z$ are $+1$ for $Z_1,Z_2,Z_3,Z_4$. Those of $d_{xy}$ are $+1$ for $Y_1,X_3$ and $-1$ for $Y_2,X_4$. The factors of the remaining $p$ and $d$ orbitals follow from the cyclic change $x\to y\to z\to x$, which moves the sites as $1\to3\to5\to1$ and $2\to4\to6\to2$.

\section{Six bonds: projecting the group orbitals}

The symmetry group $O_h$ of the octahedron consists of the 48 matrices $g$ that permute the three axes and reverse any of them. An operation acts on a function as $(\hat gf)(\mathbf r)=f(g^{-1}\mathbf r)$. The definitions of the orbitals then give
\begin{equation}
\hat g\,p_{\mathbf b}=p_{g\mathbf b},\qquad
\hat g\,d_Q=d_{gQg^T},\qquad
\hat g\,\chi(\mathbf n,\mathbf a)=\chi(g\mathbf n,g\mathbf a).
\end{equation}
The metal orbitals fall into four sets that the operations do not mix. Each set carries an irreducible representation of $O_h$, whose dimension $\ell$ is the number of orbitals in the set. The representations are $a_{1g}$ for $s$ ($\ell=1$), $e_g$ for $d_{z^2},d_{x^2-y^2}$ ($\ell=2$), $t_{1u}$ for $p_x,p_y,p_z$ ($\ell=3$) and $t_{2g}$ for $d_{xy},d_{yz},d_{zx}$ ($\ell=3$). For two orbitals $\nu$ and $\mu$ of one set, the representation matrix has the element $D_{\nu\mu}(g)=\langle\nu|\hat g\mu\rangle$.

We use the projection theorem for real orthogonal irreducible representations of a finite group, with the operators
\begin{equation}\label{eq:proj}
\hat P_{\nu\mu}=\frac{\ell}{48}\sum_g D_{\nu\mu}(g)\,\hat g .
\end{equation}
For any starting function $f$ and fixed $\mu$, the functions $\hat P_{\nu\mu}f$ either vanish or transform like the orbitals $\nu$. Functions that belong to different representations, or to different rows $\nu$ of the same representation, are orthogonal.

\paragraph{The $\sigma$ set.} Start from $\sigma_5$, and choose for $\mu$ one of $s$, $p_z$ and $d_{z^2}$, which are the $\sigma$ reference orbitals of bond 5. For each site $k$ there are eight operations with $g\mathbf e_z=\mathbf n_k$. Each of them turns $\sigma_5$ into $\sigma_k$, and turns $\mu$ into the corresponding reference orbital of bond $k$. By Eqs.~\eqref{eq:inner} and \eqref{eq:ref}, $D_{\nu\mu}(g)$ is then $1$ for the $s$ shell, $\mathbf b\cdot\mathbf n_k$ for the $p$ shell and $\mathrm{tr}(QQ_\sigma)=\sqrt{3/2}\,\mathbf n_k\cdot Q\mathbf n_k$ for the $d$ shell. These are the angular factors of Eq.~\eqref{eq:factors}, so
\begin{equation}\label{eq:projs}
\hat P_{\nu\mu}\sigma_5=\frac{\ell}{6}\sum_{k=1}^{6}F_{\nu k}\,\sigma_k .
\end{equation}

\paragraph{The $\pi$ set.} Start from $X_5$, and choose for $\mu$ one of its reference orbitals, $p_x$ or $d_{zx}$. An operation is fixed by $\mathbf n=g\mathbf e_z$ (six choices), $\mathbf t=g\mathbf e_x$ (four choices) and the sign of $g\mathbf e_y$ (two choices). It turns $X_5$ into $\chi(\mathbf n,\mathbf t)$. Its matrix element is $\mathbf b\cdot\mathbf t$ for the $p$ shell and $\mathrm{tr}(QQ_\pi)=\sqrt2\,Q_{tn}$ for the $d$ shell, which is again the angular factor. Reversing $\mathbf t$ changes the sign of both the orbital and the factor, so each of the twelve orbitals $\pi_j$ receives four equal contributions:
\begin{equation}\label{eq:projp}
\hat P_{\nu\mu}X_5=\frac{\ell}{12}\sum_{j=1}^{12}F_{\nu j}\,\pi_j .
\end{equation}

In both sets, the coefficient of a ligand orbital is proportional to its angular factor. Scaling the coefficients so that their squares add up to one gives the group orbitals
\begin{equation}\label{eq:groups}
\begin{aligned}
\Phi(a_{1g})&=(\sigma_1+\sigma_2+\sigma_3+\sigma_4+\sigma_5+\sigma_6)/\sqrt6,\\
\Phi(e_g,z^2)&=(2\sigma_5+2\sigma_6-\sigma_1-\sigma_2-\sigma_3-\sigma_4)/\sqrt{12},\\
\Phi(e_g,x^2-y^2)&=(\sigma_1+\sigma_2-\sigma_3-\sigma_4)/2,\\
\Phi(t_{1u}\sigma,z)&=(\sigma_5-\sigma_6)/\sqrt2,\\
\Phi(t_{1u}\pi,z)&=(Z_1+Z_2+Z_3+Z_4)/2,\\
\Phi(t_{2g},xy)&=(Y_1-Y_2+X_3-X_4)/2 .
\end{aligned}
\end{equation}
The cyclic change supplies two partners for each of the last three lines, which makes twelve combinations.

The other six combinations are $(Y_1-Y_2-X_3+X_4)/2$, $(Z_1+Z_2-Z_3-Z_4)/2$ and their cyclic partners. The first transforms like a rotation about $z$ and belongs to $t_{1g}$. The second transforms like $z(x^2-y^2)$ and belongs to $t_{2u}$. Neither representation occurs among the nine metal orbitals, so these six combinations have zero overlap with all of them. This accounts for all eighteen ligand orbitals.

\section{Group overlaps for orthonormal ligand orbitals}

Define $G_0=\langle\nu|\Phi\rangle$, where $\Phi$ is the group orbital that matches the metal orbital $\nu$. If overlaps between different ligands are set to zero, each $\Phi$ is normalised and $G_0$ is the group overlap integral. We multiply each coefficient in Eq.~\eqref{eq:groups} by its angular factor and add:
\begin{equation}\label{eq:G0}
\begin{aligned}
G_0(a_{1g})&=\frac{6}{\sqrt6}\,S_{s\sigma}=\sqrt6\,S_{s\sigma},\\
G_0(e_g)&=\frac{2+2+4\cdot\frac12}{\sqrt{12}}\,S_{d\sigma}=\sqrt3\,S_{d\sigma},\\
G_0(t_{1u}\sigma)&=\frac{1+1}{\sqrt2}\,S_{p\sigma}=\sqrt2\,S_{p\sigma},\\
G_0(t_{1u}\pi)&=\frac{1+1+1+1}{2}\,S_{p\pi}=2\,S_{p\pi},\\
G_0(t_{2g})&=\frac{1+1+1+1}{2}\,S_{d\pi}=2\,S_{d\pi}.
\end{aligned}
\end{equation}
The $e_g$ line was evaluated for $d_{z^2}$. Its partner $d_{x^2-y^2}$ gives $4\cdot\frac12\cdot\frac{\sqrt3}{2}\,S_{d\sigma}=\sqrt3\,S_{d\sigma}$, the same value.

One counting rule contains all five results. The scaled coefficients are $F_{\nu j}/(\sum_iF_{\nu i}^2)^{1/2}$, so $G_0=(\sum_jF_{\nu j}^2)^{1/2}S$, where $S$ is the relevant pair overlap. The great orthogonality theorem states that $\sum_gD_{\nu\mu}(g)^2=48/\ell$. In a set of $m$ ligand orbitals, each $F_{\nu j}^2$ occurs $48/m$ times in this sum, as counted above. Therefore
\begin{equation}
\sum_jF_{\nu j}^2=\frac m\ell,\qquad G_0=\sqrt{\frac m\ell}\;S .
\end{equation}
With $m=6$ and $\ell=1,2,3$ the factors are $\sqrt6$, $\sqrt3$ and $\sqrt2$. With $m=12$ and $\ell=3$ the factor is $2$.

\section{Including ligand--ligand overlap}

Equations~\eqref{eq:projs} and \eqref{eq:projp} were obtained without assuming that different ligands are orthogonal. Ligand--ligand overlap therefore leaves the ratios of the coefficients and the integral $\langle\nu|\Phi\rangle$ unchanged. It does change the norm of $\Phi$, so the normalised group orbital $\Psi$ and the group overlap $G$ are
\begin{equation}\label{eq:norm}
N^2=\langle\Phi|\Phi\rangle,\qquad \Psi=\frac{\Phi}{N},\qquad
G=\langle\nu|\Psi\rangle=\frac{G_0}{N},
\end{equation}
with $N$ the positive root.

\subsection{The $\sigma$ combinations}

The operations of $O_h$ carry any cis pair into any other, and likewise any trans pair. Two numbers thus describe all overlaps between different $\sigma$ orbitals:
\begin{equation}
S_c=\langle\sigma_1|\sigma_3\rangle,\qquad S_t=\langle\sigma_1|\sigma_2\rangle .
\end{equation}
Let $T$ be the $6\times6$ matrix that exchanges each site with its trans partner, and let $J$ be the matrix with all entries equal to one. Then $J-\mathbf 1-T$ has ones at the cis pairs and zeros elsewhere. The overlap matrix of the $\sigma$ set is
\begin{equation}
M=\mathbf 1+S_c\,(J-\mathbf 1-T)+S_t\,T,
\end{equation}
and a group orbital with coefficient vector $\mathbf c$ has $N^2=\mathbf c^TM\mathbf c$.

The $a_{1g}$ vector has equal entries, so $T\mathbf c=\mathbf c$ and $J\mathbf c=6\mathbf c$. The $e_g$ vectors have equal entries on trans sites and a zero sum, so $T\mathbf c=\mathbf c$ and $J\mathbf c=0$. The $t_{1u}$ vectors have opposite entries on trans sites, so $T\mathbf c=-\mathbf c$ and $J\mathbf c=0$. Each is thus an eigenvector of $M$. Because $\mathbf c^T\mathbf c=1$, its eigenvalue is $N^2$:
\begin{equation}\label{eq:Ns}
\begin{aligned}
N^2(a_{1g})&=1+4S_c+S_t,\\
N^2(e_g)&=1-2S_c+S_t,\\
N^2(t_{1u}\sigma)&=1-S_t .
\end{aligned}
\end{equation}

\subsection{The $\pi$ combinations}

Consider two ligand $p$ orbitals with directions $\mathbf a$ and $\mathbf a'$, on sites joined by the unit vector $\mathbf u$. Let $A$ be the overlap of two such orbitals that point at each other. Let $B$ be the overlap of two that are parallel to each other and perpendicular to $\mathbf u$. Resolve $\mathbf a$ and $\mathbf a'$ along and across $\mathbf u$. The mixed terms vanish on integration around the axis $\mathbf u$, which leaves
\begin{equation}\label{eq:pp}
\langle\chi|\chi'\rangle=-(\mathbf a\cdot\mathbf u)(\mathbf a'\cdot\mathbf u)\,A
+[\mathbf a\cdot\mathbf a'-(\mathbf a\cdot\mathbf u)(\mathbf a'\cdot\mathbf u)]\,B .
\end{equation}
The minus sign arises because orbitals that point at each other have opposite directions. Subscripts $c$ and $t$ will mark the values of $A$ and $B$ at the cis and trans distances.

For the pair $\sigma_1,\sigma_3$ the directions are perpendicular, and the product of their components along $\mathbf u$ is $-1/2$. The trans pair $\sigma_1,\sigma_2$ points head on. Hence
\begin{equation}\label{eq:ScSt}
S_c=\tfrac12(A_c+B_c),\qquad S_t=A_t .
\end{equation}

In $\Phi(t_{1u}\pi,z)$ all four orbitals are perpendicular to the plane of their sites. Each has overlap $B_c$ with two cis partners and $B_t$ with one trans partner. In $\Phi(t_{2g},xy)$ the four signed orbitals are $Y_1$, $-Y_2$, $X_3$ and $-X_4$. Each cis pair among them has perpendicular directions and a product $-1/2$ along $\mathbf u$, so its overlap is $S_c$. Each trans pair is antiparallel, with overlap $-B_t$. In both group orbitals the four terms contribute equally and carry the squared coefficient $1/4$, so
\begin{equation}\label{eq:Np}
N^2(t_{1u}\pi)=1+2B_c+B_t,\qquad N^2(t_{2g})=1+2S_c-B_t .
\end{equation}

\subsection{The result}

Inserting Eqs.~\eqref{eq:G0}, \eqref{eq:Ns} and \eqref{eq:Np} into Eq.~\eqref{eq:norm} gives the group overlap integrals of octahedral ML$_6$:
\begin{equation}\label{eq:G}
\boxed{\begin{aligned}
G(a_{1g})&=\frac{\sqrt6\,S_{s\sigma}}{\sqrt{1+4S_c+S_t}},&
G(t_{1u}\pi)&=\frac{2\,S_{p\pi}}{\sqrt{1+2B_c+B_t}},\\
G(e_g)&=\frac{\sqrt3\,S_{d\sigma}}{\sqrt{1-2S_c+S_t}},&
G(t_{2g})&=\frac{2\,S_{d\pi}}{\sqrt{1+2S_c-B_t}},\\
G(t_{1u}\sigma)&=\frac{\sqrt2\,S_{p\sigma}}{\sqrt{1-S_t}}.
\end{aligned}}
\end{equation}
These formulas hold under Premises 1 to 3 for any radial functions, and they reduce to Eq.~\eqref{eq:G0} when the ligand--ligand overlaps are set to zero. The derivation of the three $\sigma$ formulas used the axial symmetry of $\sigma_k$ and the equivalence of the six sites, but not the $p$ form of the orbital. They therefore hold also for a normalised ligand $s$ orbital or an $sp$ hybrid along the bond, with the overlaps of that orbital inserted.

\subsection{The two $t_{1u}$ sets}

The group orbitals $\Psi(t_{1u}\sigma,z)$ and $\Psi(t_{1u}\pi,z)$ belong to the same row of the same representation, so symmetry does not make them orthogonal. Their overlap consists of eight cis terms, which pair $\sigma_5$ or $-\sigma_6$ with one of $Z_1,\dots,Z_4$. In each term $\mathbf a\cdot\mathbf a'=-1$ and the product along $\mathbf u$ is $-1/2$, so Eq.~\eqref{eq:pp} gives $(A_c-B_c)/2$. With the coefficient product $1/(2\sqrt2)$ and the two norms, the overlap is
\begin{equation}\label{eq:omega}
\omega=\frac{\sqrt2\,(A_c-B_c)}{\sqrt{(1-S_t)(1+2B_c+B_t)}} .
\end{equation}
In the basis of metal orbitals and normalised group orbitals, the overlap matrix is therefore block diagonal. Each row of $a_{1g}$, $e_g$ and $t_{2g}$ has a $2\times2$ block with off-diagonal element $G$. Each row of $t_{1u}$ has a $3\times3$ block with off-diagonal elements $G(t_{1u}\sigma)$, $G(t_{1u}\pi)$ and $\omega$. The $t_{1g}$ and $t_{2u}$ orbitals stand alone.

\section{Numerical illustration: a model of WF$_6$}

We model the process gas WF$_6$ as a regular octahedron with an assumed bond length $R=1.8$~\AA\ and one Gaussian function for each shell. The assumed exponents of the metal $s$, $p$ and $d$ shells are $\alpha_s=0.4$, $\alpha_p=0.5$ and $\alpha_d=1.5$~\AA$^{-2}$. The assumed exponent of the ligand $p$ shell is $\beta=2.0$~\AA$^{-2}$. All numbers below are properties of this model.

\subsection{Pair overlaps of the Gaussian orbitals}

Put the ligand on the positive $z$ axis. Each metal orbital is $(2\alpha/\pi)^{3/4}e^{-\alpha r^2}$ times a polynomial, where $\alpha$ is the exponent of its shell. Normalisation fixes the polynomials as $1$ for $s$, $2\sqrt\alpha\,z$ for $p_z$, $2\sqrt\alpha\,x$ for $p_x$, $(2\alpha/\sqrt3)(2z^2-x^2-y^2)$ for $d_{z^2}$ and $4\alpha zx$ for $d_{zx}$. Each ligand orbital is $(2\beta/\pi)^{3/4}e^{-\beta|\mathbf r-R\mathbf e_z|^2}$ times $2\sqrt\beta\,(R-z)$ for $\sigma$, or times $2\sqrt\beta\,x$ for $\pi$.

Completing the square combines the two exponentials into one:
\begin{equation}
\begin{gathered}
\alpha r^2+\beta|\mathbf r-R\mathbf e_z|^2=q+\gamma\,|\mathbf r-z_0\mathbf e_z|^2,\\
\gamma=\alpha+\beta,\qquad z_0=\frac{\beta R}{\gamma},\qquad q=\frac{\alpha\beta R^2}{\gamma}.
\end{gathered}
\end{equation}
Without the polynomials, the product of the two normalised Gaussians integrates to
\begin{equation}
K=\left(\frac{2\sqrt{\alpha\beta}}{\gamma}\right)^{3/2}e^{-q}.
\end{equation}
Each pair overlap is therefore $K$ times the average of the two polynomials' product over a normal distribution. In that distribution $x$, $y$ and $z-z_0$ are independent, with zero mean and variance $1/(2\gamma)$. Their odd moments vanish, and $R-z_0=\alpha R/\gamma$, so the averages needed are
\begin{equation}
\begin{gathered}
\overline{R-z}=\frac{\alpha R}{\gamma},\qquad
\overline{x^2}=\frac1{2\gamma},\qquad
\overline{x^2z}=\frac{\beta R}{2\gamma^2},\\
\overline{z(R-z)}=z_0(R-z_0)-\frac1{2\gamma}=\frac{2q-1}{2\gamma},\\
\overline{(2z^2-x^2-y^2)(R-z)}=2z_0^2(R-z_0)-\frac{2z_0}{\gamma}=\frac{2\beta R\,(q-1)}{\gamma^2}.
\end{gathered}
\end{equation}
Restoring the prefactors gives
\begin{equation}\label{eq:gauss}
\begin{aligned}
S_{s\sigma}&=\frac{2\alpha\sqrt\beta\,R}{\gamma}\,K,\\
S_{p\pi}&=\frac{2\sqrt{\alpha\beta}}{\gamma}\,K,&
S_{p\sigma}&=(2q-1)\,S_{p\pi},\\
S_{d\pi}&=\frac{4\alpha\beta^{3/2}R}{\gamma^2}\,K,&
S_{d\sigma}&=\frac{2}{\sqrt3}\,(q-1)\,S_{d\pi},
\end{aligned}
\end{equation}
where $\alpha$, $\gamma$, $q$ and $K$ take the values of the metal shell in question. The overlaps of two ligands a distance $L$ apart follow from the $p$ formulas on setting $\alpha=\beta$ and replacing $R$ by $L$:
\begin{equation}\label{eq:AB}
B=e^{-\beta L^2/2},\qquad A=(\beta L^2-1)\,B .
\end{equation}

\subsection{Values}

At the cis distance of 2.55~\AA, Eq.~\eqref{eq:AB} gives $A_c=0.01834$ and $B_c=0.00153$. At the trans distance of 3.60~\AA\ it gives $A_t=0.0000586$ and $B_t=0.0000024$. Equation~\eqref{eq:ScSt} then yields $S_c=0.00994$ and $S_t=0.0000586$. The table lists the pair overlap $S$ from Eq.~\eqref{eq:gauss}, the value $G_0$ from Eq.~\eqref{eq:G0}, the squared norm, and the group overlap $G$ from Eq.~\eqref{eq:G}. Its last column is the relative change $G/G_0-1$.

\begin{center}
\begin{tabular}{lccccr}
\hline
Symmetry & $S$ & $G_0$ & $N^2$ & $G$ & Change (\%)\\
\hline
$a_{1g}$ & 0.1854 & 0.4542 & 1.03981 & 0.4454 & $-1.933$\\
$e_g$ & 0.3135 & 0.5430 & 0.98018 & 0.5484 & $1.006$\\
$t_{1u}\sigma$ & 0.2494 & 0.3526 & 0.99994 & 0.3527 & $0.003$\\
$t_{1u}\pi$ & 0.1566 & 0.3133 & 1.00307 & 0.3128 & $-0.153$\\
$t_{2g}$ & 0.1528 & 0.3055 & 1.01988 & 0.3025 & $-0.979$\\
\hline
\end{tabular}
\end{center}

The $a_{1g}$ integral changes most, and it falls because all four cis overlaps of each ligand add to the norm. The $e_g$ integral rises because the cis overlaps enter its norm with a negative sign and $2S_c>S_t$. The $t_{1u}\sigma$ integral changes least, since its norm contains no cis term and $S_t$ is less than a hundredth of $S_c$. The two $t_{1u}$ group orbitals overlap each other by $\omega=0.0237$, from Eq.~\eqref{eq:omega}.

For the $d$ shell, Eq.~\eqref{eq:G} gives the ratio of the $\sigma$ and $\pi$ group overlaps as
\begin{equation}
\frac{G(e_g)}{G(t_{2g})}=\frac{\sqrt3}{2}\,\frac{S_{d\sigma}}{S_{d\pi}}
\sqrt{\frac{1+2S_c-B_t}{1-2S_c+S_t}} .
\end{equation}
In the model, a single bond has $S_{d\sigma}/S_{d\pi}=2.05$. The octahedral factor $\sqrt3/2$ lowers the ratio to 1.78, and ligand--ligand overlap raises it from there to 1.81.